# Stability and optimal mixing in single-sheet channel electrostatics

**Setting.** An undoped semiconductor channel is treated as a charged sheet facing one gate. The insulator between them has capacitance $C_{\rm ins}$ per area, and there is no electric field behind the sheet. One parabolic subband is occupied, in equilibrium with the contacts. The channel potential $\phi$ is zero when the subband edge lies at the Fermi level, so the edge energy relative to that level is $-q\phi$, with $q>0$. The gate voltage $V$ has the constant work-function and confinement offsets removed.

Let $Q(\phi)>0$ be the magnitude of the electron charge per area, $C_q=dQ/d\phi$ the quantum capacitance, and $v=k_BT/q$. Primes denote derivatives with respect to $\phi$. The in-plane mass is $m$, with spin and valley degeneracies $g_s$ and $g_v$.

For the numerical parts, take a 3 nm (100) silicon film at 300 K under 0.5 nm of SiO$_2$ and 3 nm of HfO$_2$, with $V=0.500$ V. Use $m=0.19\,m_0$, $g_s=g_v=2$, and relative permittivities 3.9 and 20 for the oxides. These are rough typical material values.

### (a) Find $Q$ and $C_q$, and write the self-consistency condition as $\phi=F(\phi)$. How many solutions are there?

**Answer.** Plane-wave states have density $1/(4\pi^2)$ per area of sample and of $k$-space. The number per area below kinetic energy $E=\hbar^2k^2/2m$ is therefore

$$
g_sg_v\frac{\pi k^2}{4\pi^2}=\frac{g_sg_vm}{2\pi\hbar^2}E .
$$

The density of states is constant. Measuring energy as $E=q\varepsilon$, with $\varepsilon$ in volts, gives

$$
Q=C_m\int_0^\infty\frac{d\varepsilon}{1+e^{(\varepsilon-\phi)/v}},\qquad
C_m=\frac{q^2g_sg_vm}{2\pi\hbar^2}.
$$

An antiderivative of the integrand is $-v\ln[1+e^{-(\varepsilon-\phi)/v}]$. It vanishes at the upper limit, so

$$
Q=C_mv\ln(1+e^{\phi/v}),\qquad
C_q=C_mf,\qquad f=\frac1{1+e^{-\phi/v}} .
$$

Here $f$ is the occupation at the subband edge. In the dilute limit $C_q\simeq Q/v$; in the degenerate limit $C_q\to C_m$.

Gauss's law makes the insulator voltage drop $Q/C_{\rm ins}$, hence

$$
\phi=F(\phi)\equiv V-\frac{Q(\phi)}{C_{\rm ins}} .
$$

The function $g=\phi-F(\phi)$ has slope $1+C_q/C_{\rm ins}>0$ and runs from $-\infty$ to $+\infty$. There is one solution, $\phi_*$.

### (b) In undamped iteration, $\phi_{k+1}=F(\phi_k)$. When is $\phi_*$ locally stable, and where do the iterates go when it is not?

**Answer.** Put $e_k=\phi_k-\phi_*$ and expand about the solution:

$$
e_{k+1}=F'(\phi_*)e_k+O(e_k^2)
=-\frac{C_q(\phi_*)}{C_{\rm ins}}e_k+O(e_k^2).
$$

A potential too high by $e$ creates excess charge $C_qe$, which lowers the next potential by $C_qe/C_{\rm ins}$. If $C_q<C_{\rm ins}$, small errors shrink; if $C_q>C_{\rm ins}$, they grow with alternating sign. Iterating on charge, $Q_{k+1}=Q(V-Q_k/C_{\rm ins})$, has the same multiplier by the chain rule.

This divergence is local. Since $Q>0$, every iterate after the start is below $V$. Since $F$ decreases, every later iterate is above $F(V)$. The double map $F(F(\phi))$ is increasing, so every second iterate forms a monotone, bounded sequence and has a limit.

When $C_q>C_{\rm ins}$, that limit cannot be $\phi_*$ unless the start was $\phi_*$. The double map has slope $(C_q/C_{\rm ins})^2>1$ there and pushes nearby points away, while strict monotonicity prevents any other point from landing on $\phi_*$. The iterates therefore approach a two-cycle.

### (c) What happens at $C_q(\phi_*)=C_{\rm ins}$?

**Answer.** The first-order multiplier is $-1$, so higher orders decide. With $a=F''/2$ and $b=F'''/6$,

$$
e_{k+1}=-e_k+ae_k^2+be_k^3+\cdots .
$$

Apply the map again and keep third order:

$$
\begin{aligned}
e_{k+2}&=-(-e_k+ae_k^2+be_k^3)+a(-e_k+ae_k^2)^2-be_k^3\\
&=e_k-2(a^2+b)e_k^3 .
\end{aligned}
$$

From $f'=f(1-f)/v$ and the border condition $C_mf=C_{\rm ins}$,

$$
F''=-\frac{1-f}{v},\qquad F'''=-\frac{(1-f)(1-2f)}{v^2}.
$$

Therefore

$$
2(a^2+b)=\frac{F''^2}{2}+\frac{F'''}{3}
=\frac{(1-f)[3(1-f)-2(1-2f)]}{6v^2}
=\frac{1-f^2}{6v^2}\equiv c>0 .
$$

The solution is still attracting. Over two steps $1/e^2$ grows by $2c$ to leading order, so $1/e_k^2\simeq ck$ and

$$
k e_k^2\to\frac{6v^2}{1-f^2}.
$$

The error falls as $k^{-1/2}$, too slowly for practical use.

### (d) Now mix linearly, $\phi_{k+1}=(1-\alpha)\phi_k+\alpha F(\phi_k)$. Find the weight that cancels the first-order error, and the error that remains.

**Answer.** Subtracting $\phi_*=(1-\alpha)\phi_*+\alpha F(\phi_*)$ gives

$$
e_{k+1}=\left[1-\alpha\left(1+\frac{C_q}{C_{\rm ins}}\right)\right]e_k
+\frac{\alpha F''}{2}e_k^2+O(e_k^3),
$$

with derivatives at $\phi_*$. The bracket vanishes for

$$
\boxed{\alpha_*=\frac{C_{\rm ins}}{C_{\rm ins}+C_q(\phi_*)}} .
$$

Its magnitude is below one for $0<\alpha<2\alpha_*$. Since $F''=-C_q'/C_{\rm ins}$, the error left at $\alpha_*$ is

$$
e_{k+1}=-Be_k^2+O(e_k^3),\qquad
B=\frac{C_q'}{2(C_{\rm ins}+C_q)} .
$$

For $C_q\ll C_{\rm ins}$ the best weight approaches one; for $C_q\gg C_{\rm ins}$ it approaches $C_{\rm ins}/C_q$.

### (e) The weight $\alpha_*$ needs $C_q$ at the unknown solution. Give two methods that avoid this and converge from any start.

**Answer.** The first uses the known upper bound $C_m$:

$$
\alpha_s=\frac{C_{\rm ins}}{C_{\rm ins}+C_m}.
$$

Because $0<C_q(\phi)<C_m$, the slope of the mixed map lies between $0$ and $1-\alpha_s$ everywhere. The error keeps its sign and shrinks at every step. Near the solution its multiplier is

$$
1-\frac{C_{\rm ins}+C_q}{C_{\rm ins}+C_m}
=\frac{C_m-C_q}{C_{\rm ins}+C_m}.
$$

The second evaluates $C_q$ at the current potential. This is Newton's method for $g=0$:

$$
\phi_{k+1}=\phi_k-\frac{g(\phi_k)}{g'(\phi_k)},\qquad g'=1+\frac{C_q}{C_{\rm ins}} .
$$

With $r=g''/g'=C_q'/(C_{\rm ins}+C_q)$ at $\phi_*$,

$$
e_{k+1}=e_k-\frac{e_k(1+re_k/2)}{1+re_k}+O(e_k^3)
=\frac r2e_k^2+O(e_k^3)=+Be_k^2+O(e_k^3).
$$

The leading error has the same size as at fixed $\alpha_*$ and the opposite sign. Since $C_q$ increases with $\phi$, $g$ is convex and lies above its tangents. A tangent's zero is therefore never below $\phi_*$. After one step the iterates descend towards $\phi_*$ without crossing it.

### (f) Evaluate the silicon example and find the bias at which undamped iteration loses stability.

**Answer.** The two oxides are in series. With $\epsilon_0/(1\ {\rm nm})=0.8854\ \mu{\rm F/cm^2}$,

$$
C_{\rm ins}=\frac{0.8854}{0.5/3.9+3/20}=3.18\ \mu{\rm F/cm^2},
$$

while $C_m=25.4\ \mu{\rm F/cm^2}$. Solving $g=0$ gives $\phi_*=52.8$ mV and $f=0.885$. The insulator drop is $500-52.8=447.2$ mV, so

$$
Q=3.183\times0.4472=1.42\ \mu{\rm C/cm^2},
$$

or $8.88\times10^{12}$ electrons/cm$^2$. Then $C_q=0.8852\times25.43=22.5\ \mu{\rm F/cm^2}$, and

$$
-\frac{C_q}{C_{\rm ins}}=-7.07,\qquad
\alpha_*=\frac{3.183}{3.183+22.513}=0.124 .
$$

Without damping, an error of 1 mV becomes $-7.09$, $49.3$, $-373$ and $447$ mV. The last value is $V-\phi_*$: the channel has emptied and $\phi$ has returned to $V$. The resulting two-cycle runs between $-3.50$ V and $0.50$ V. At $\alpha_*$ the same error becomes $-1.9\times10^{-3}$ mV and then $-7\times10^{-9}$ mV, in line with $B=1.95\ {\rm V^{-1}}$.

Starting from $\phi=0$, an error below $10^{-9}$ V takes 4 steps at $\alpha_*$, 27 at $0.5\alpha_*$ and 49 at $1.7\alpha_*$. At $2.1\alpha_*$ it is not reached in 5000. The safe weight $\alpha_s=0.111$ takes 9 steps and Newton's method 4.

Stability is lost where $f=C_{\rm ins}/C_m=0.125$. Inverting $f$ gives

$$
\phi=v\ln\frac{f}{1-f}=-50.3\ {\rm mV},\qquad
V=\phi+\frac{Q}{C_{\rm ins}}=-22.7\ {\rm mV},
$$

at a density of $5.5\times10^{11}$ cm$^{-2}$. From a start 0.1 mV from the solution, undamped iteration brings the error below $10^{-9}$ V in 133 steps 5 mV below this bias; 5 mV above it, it does not converge in 5000. At the border, a long run gives $ke_k^2=4063$ mV$^2$, against the limit of 4074 mV$^2$ from part (c).

Within the parabolic one-subband model, a lighter channel can remove the instability. With the insulator fixed, $C_m<C_{\rm ins}$ requires

$$
g_vm<2\times0.19\,m_0\times\frac{3.183}{25.433}=0.048\,m_0 .
$$

Then $|F'|<1$ at every bias, and undamped iteration converges from any start. The bulk band-edge mass of InAs, roughly $0.02\,m_0$ with one valley, meets this condition; that of GaAs, roughly $0.07\,m_0$, does not. For InAs this holds only near the band edge. A two-band estimate of its nonparabolicity, with a gap of 0.35 eV and a mass of $0.020\,m_0$, gives $C_q/C_{\rm ins}\approx1.1$ at $V=0.5$ V even without confinement, and about 2.5 in a 3 nm film with hard walls, where confinement makes the electrons heavier. A mass of $0.023\,m_0$ raises these ratios to about 1.2 and 2.6. Undamped iteration is then unstable again.

### (g) How far can the single-sheet result be trusted for a real film?

**Answer.** The insulator stack and density are in the regime of silicon transistors with high-permittivity gate oxides; a 3 nm film is thin for a planar device. Of the assumptions examined here, zero charge depth matters most. In a film of permittivity $\epsilon_s$, with $z$ measured from the gate side and $\rho$ the magnitude of the electron charge density,

$$
F[\phi](z)=V-\int dz'\left[\frac1{C_{\rm ins}}+\frac{\min(z,z')}{\epsilon_s}\right]\rho(z').
$$

The single multiplier becomes a spectrum of eigenvalues $\lambda_i$. A Schrödinger–Poisson calculation with hard walls, several subbands and both valley ladders, at the same $V$, gives $\lambda_1=-8.92$ and $\lambda_2=-0.24$. Its density is $7.0\times10^{12}$ cm$^{-2}$, 22% below the sheet value. The lowest subband holds 97% of the charge, whose centroid is 1.3 nm from the gate side.

If the $\min(z,z')$ term is dropped while the film's charge response is held fixed, the leading eigenvalue is $-6.81$. The voltage drop inside the silicon supplies the remaining $-2.11$.

Cancelling the leading mode now requires $\alpha=1/(1+8.92)=0.101$. The sheet value 0.124 is still locally stable, leaving the $\lambda_1$ mode a multiplier $1-0.124\times9.92=-0.23$. One weight cannot cancel every mode, however. At $\alpha=0.101$, modes with $\lambda_i\simeq0$ retain a multiplier $1-\alpha=0.90$, and at 0.124 they retain 0.88, which then sets the rate. The best single weight balances the two ends of the spectrum, $1-\alpha=9.92\,\alpha-1$, so $\alpha=2/10.92=0.183$ with a multiplier of size 0.82. The fast convergence of part (f) belongs to the sheet model.

The other corrections estimated here are smaller:

- A rough nonparabolicity of $0.5\ {\rm eV^{-1}}$ multiplies the density of states by $1+2(0.5)E$, with $E$ in eV measured from the bulk band edge. The subband edge lies 0.045 eV above that edge through confinement, so the factor at the Fermi level is $1+2(0.5)(0.045+0.053)$, an increase of 10%. At 300 K, $C_q$ averages the factor over the thermal spread, so at fixed $\phi$ it rises by $2(0.5)(0.045+Q/C_q)$, or 11%, with $Q/C_q$ in volts. The 5.3% in the printed output leaves out the confinement energy.
- Exchange, estimated for an ideal two-dimensional layer at zero temperature and without correlation, adds $+0.33$ to the sheet multiplier of $-7.07$; at 300 K the same estimate gives about $+0.40$.
- The oxide fields are 4.1 MV/cm in SiO$_2$ and 0.8 MV/cm in HfO$_2$, below rough breakdown fields of 10 and 4 MV/cm.
- A semiclassical tunnelling estimate with rough barriers gives a leakage of order 0.3 A/cm$^2$ and an electron lifetime of about 5 µs. Changing the rough HfO$_2$ tunnel mass of $0.15\,m_0$ by $0.05\,m_0$ shifts both by roughly a factor of ten. Equilibrium requires the contacts to refill the channel much faster than this lifetime.

Wave penetration into the oxide and interface roughness are not included. The full numerical output follows.

## Computed results

```
temperature 300 K, kT/q 25.852 mV
in-plane mass 0.19, normal mass 0.92 m0, 2 valleys
film 3.0 nm, SiO2 0.5 nm, HfO2 3.0 nm
relative permittivity Si 11.7, SiO2 3.9, HfO2 20.0
gate voltage V 0.500 V
C_ins 3.183 uF/cm2
C_m 25.433 uF/cm2
solution phi* 52.809 mV
edge occupation f 0.8852
sheet density 8.883e+12 cm^-2
C_q at solution 22.513 uF/cm2
undamped multiplier -7.0738
optimal alpha 0.12386, found by search 0.12386
stability limit of alpha 0.24771
two-cycle -3.4956 V and 0.5000 V
undamped errors (mV): 1.000 -7.089 49.302 -372.733 447.190
optimal errors (mV): 1.00e+00 -1.93e-03 -7.21e-09
second-order coefficient, formula 1.9451 1/V
measured: fixed -1.9432, Newton 1.9405 1/V
steps from phi=0 to an error below 1e-9 V:
  alpha = 0.5 optimal: 27
  alpha = 1.0 optimal: 4
  alpha = 1.7 optimal: 49
  alpha = 2.1 optimal: none in 5000
  safe alpha: 9;  Newton: 4
safe alpha 0.11122, its local multiplier 0.1020
border C_q=C_ins: V -22.654 mV, phi -50.273 mV
border occupation 0.1251, density 5.486e+11 cm^-2
undamped steps 5 mV below border: 133
undamped 5 mV above border: none in 5000
border k*e^2: measured 4063.2 mV^2
border k*e^2: formula 4073.7 mV^2
film model: density 6.968e+12 cm^-2
film model: share of lowest subband 0.9741
film model: charge centroid 1.306 nm from gate side
film model: C_q for uniform shift 21.678 uF/cm2
film model: that C_q over C_ins 6.8115
film model: leading eigenvalues -8.9188, -0.2446
film model: alpha for leading mode 0.10082
film model: slowest remaining multiplier 0.8992
nonparabolicity 0.5 1/eV: C_q change 5.3 %
exchange (T=0, ideal 2D) adds +0.327 to multiplier
field SiO2 4.12, HfO2 0.80 MV/cm
rough breakdown SiO2 10, HfO2 4 MV/cm
rough barriers SiO2 3.1, HfO2 1.5 eV
rough tunnel masses SiO2 0.4, HfO2 0.15 m0
WKB exponent 18.50, attempt rate 2.20e+13 1/s
tunnelling lifetime 4.9e-06 s, leakage 2.9e-01 A/cm2
```
